# Transport gaps from transverse-momentum mismatch at grain boundaries and strained strips

## What fixes the form of the gap

Translation along a periodic interface is a symmetry. If the interface runs along $y$ with period $d$, elastic scattering conserves the Bloch phase $\theta=k_yd$ modulo $2\pi$. An electron can cross only if both sides have propagating states at the same $\theta$ and the same energy.

A massless Dirac cone has a speed $v$ but no energy or length of its own. Suppose the cones on the two sides have the same speed, and their centres, projected on the interface direction, differ by $\Delta k$. The only energy that can be formed from $v$ and $\Delta k$ is $v\Delta k$, in atomic units with $\hbar=1$. A blocked energy window must therefore have width

$$E_g=C\,v\,\Delta k ,$$

with $C$ a pure number. The atomic structure of the interface has lengths and energies of its own, but they cannot create a propagating state where a bulk has none. They control how well open channels transmit, not whether channels exist.

This is a transport gap, not a band gap. Each material still conducts along its own interior at energies inside it. The treatment assumes phase-coherent elastic motion of independent electrons, strict periodicity and linear cones; spin is left out.

## Why the window opens

Let the cone centres lie at $k_1$ and $k_2$, both at $E=0$, with speeds $v_1$ and $v_2$. At fixed $k_y$, side $i$ has $E^2=v_i^2[k_x^2+(k_y-k_i)^2]$. A propagating state needs real $k_x$, hence

$$|k_y-k_i|\le \frac{|E|}{v_i}.$$

Each side thus offers an interval of transverse momentum centred on its node. Two intervals share a point when the sum of their half-widths reaches the distance between their centres:

$$\frac{|E|}{v_1}+\frac{|E|}{v_2}\ge\Delta k
\quad\Longrightarrow\quad
|E|\ge\frac{v_1v_2}{v_1+v_2}\,\Delta k .$$

The blocked window extends equally above and below zero, so

$$E_g=\frac{2v_1v_2}{v_1+v_2}\,\Delta k . \tag{1}$$

For equal speeds $E_g=v\Delta k$, so $C=1$. If $v_1\ll v_2$, the gap tends to $2v_1\Delta k$: the fast side has a narrow momentum interval, and the slow side must reach across almost the whole mismatch.

With several valleys, $\Delta k$ is the smallest distance between any node on one side and any node on the other, modulo $2\pi/d$. One coinciding pair is enough to remove the gap.

## Which grain boundaries have a mismatch

Take the nearest-neighbour honeycomb lattice with hopping $t$ and primitive vectors $\mathbf a_1,\mathbf a_2$ of length $a$ at $60^\circ$. An A site in cell $\mathbf R$ is bonded to B sites in cells $\mathbf R$, $\mathbf R-\mathbf a_1$ and $\mathbf R-\mathbf a_2$. With $\phi_i=\mathbf k\cdot\mathbf a_i$ the bands are

$$E=\pm t|f|,\qquad f=1+e^{-i\phi_1}+e^{-i\phi_2}.$$

Three unit complex numbers add to zero when their directions are $120^\circ$ apart. The nodes are therefore $(\phi_1,\phi_2)=\pm(2\pi/3,-2\pi/3)$.

To find the speed, add small increments $\delta_1,\delta_2$ at a node. To first order,

$$|f|^2=|e^{-2\pi i/3}\delta_1+e^{2\pi i/3}\delta_2|^2=\delta_1^2+\delta_2^2-\delta_1\delta_2 .$$

For a displacement $\mathbf q$, with $q_\parallel$ along $\mathbf a_1$ and $q_\perp$ normal to it, $\delta_1=aq_\parallel$ and $\delta_2=a(q_\parallel+\sqrt3q_\perp)/2$. The cross terms cancel and $|f|^2=\tfrac34a^2q^2$, so $v=\tfrac{\sqrt3}{2}at$.

Let the boundary period on one side be $\mathbf T=n\mathbf a_1+m\mathbf a_2$. A node projects to

$$\theta=n\phi_1+m\phi_2=\pm\frac{2\pi(n-m)}{3}\pmod{2\pi}.$$

If $n-m$ is divisible by three, both valleys project to $\theta=0$. Otherwise they project to $+2\pi/3$ and $-2\pi/3$. Two unstrained sides of the same class have coinciding nodes; if their periods differ in length, the strain that fits them together generally moves the nodes apart and opens a smaller gap. Two sides of unlike class have $\Delta k=2\pi/(3d)$, and for equal speeds

$$E_g=\frac{2\pi v}{3d}. \tag{2}$$

There is a restriction. Since $\mathbf a_1\cdot\mathbf a_2=a^2/2$,

$$\frac{|\mathbf T|^2}{a^2}=n^2+nm+m^2=(n-m)^2+3nm .$$

This integer is divisible by three when $n-m$ is, and leaves remainder one otherwise. Periods of equal length therefore belong to the same class. The statement also covers longer common periods, because it holds for any lattice vectors. A boundary with gap (2) thus needs a fitting strain to bring two slightly different lengths together. Periodicity alone is not a reason to expect a gap.

## How large: a boundary with a 35 bohr period

Choose round model parameters $a=5$ bohr and $t=0.1$ hartree, so $v=0.433$ atomic units. Join $(7,0)$ to $(4,4)$. The squared lengths are $49a^2$ and $48a^2$, and the classes differ. With $d=35.0$ bohr, the $(4,4)$ side must be stretched from $34.64$ bohr, a strain of $1.04\%$. Equation (2) gives

$$\Delta k=\frac{2\pi}{3\times35}=0.0598\ \text{bohr}^{-1},$$

$$E_g=0.433\times0.0598=0.0259\ \text{hartree}=0.71\ \text{eV}.$$

The fitting strain could itself move the node on the $(4,4)$ side, but a mirror symmetry prevents a shift in $\theta$. The stretch is along one bond direction. That bond acquires hopping $t_0$, and the other two share a hopping $t_1$:

$$f=t_0+t_1(e^{-i\phi_1}+e^{-i\phi_2}).$$

A zero remains at $\phi_2=-\phi_1$ with $\cos\phi_1=-t_0/(2t_1)$. Its projection is $4(\phi_1+\phi_2)=0$, as before.

### Corrections from the lattice

The cones are not perfectly linear at this energy. For $(n,0)$, the interface fixes $\phi_1=(\theta+2\pi j)/n$ with integer $j$. The number $1+e^{-i\phi_1}$ has modulus $2|\cos(\phi_1/2)|$, and the free phase $\phi_2$ can point the third term against it. The band edge is

$$\frac{E_{(n,0)}}{t}=\min_j\left|2\left|\cos\frac{\theta+2\pi j}{2n}\right|-1\right| .$$

For $(m,m)$, the fixed quantity is $\phi_1+\phi_2=\kappa=(\theta+2\pi j)/m$. With $\phi_1-\phi_2=2\chi$ and $c=\cos\chi$,

$$|f|^2=|1+2c\,e^{-i\kappa/2}|^2=\left(2c+\cos\frac\kappa2\right)^2+\sin^2\frac\kappa2 .$$

The square vanishes at $c=-\tfrac12\cos(\kappa/2)$, which is always an allowed cosine. Hence

$$\frac{E_{(m,m)}}{t}=\min_j\left|\sin\frac{\theta+2\pi j}{2m}\right| .$$

The two edges cross at $\theta=1.031$, where twice their common energy is $0.0257$ hartree. This takes the hoppings as unchanged by the strain. Linear edges with the same hoppings, whose slopes in $\theta$ are $v/35$ and $v/34.64$, give $0.0260$ hartree. The lattice value is $1.3\%$ lower.

The sign of this correction depends on the period. Let $y$ be the distance in $\phi_1$ from the $(n,0)$ node at $\theta=2\pi/3$ towards smaller $\theta$. For $n=7$ the node is $\phi_1=2\pi/3$, and

$$2\cos\left(\frac\pi3-\frac y2\right)-1\simeq\frac{\sqrt3}{2}y-\frac{y^2}{8}.$$

For $n=26$ the relevant node is $\phi_1=4\pi/3$, approached from its other side:

$$1-2\cos\left(\frac\pi3+\frac y2\right)\simeq\frac{\sqrt3}{2}y+\frac{y^2}{8}.$$

The quadratic term lowers the first gap and raises the second. The boundary $(26,0)|(15,15)$ indeed has a lattice gap $0.3\%$ above its linear value. The correction shrinks because $y$ at the crossing is proportional to $1/n$.

If the hopping decays with bond length $\ell$ as $t\exp[-\beta(\ell/\ell_0-1)]$, with $\beta=3$, the stretched side also becomes slower. Its gap edge is then lower, and the crossing gives $0.0253$ hartree. With the fitting strain on the $(4,4)$ side, the linear estimate (2) is thus good to a few per cent within the model. Strain on the $(7,0)$ side would act along a zigzag direction and move its nodes in $\theta$, a change that (2) does not include. A strain $u$ along $\mathbf a_1$ lengthens the two slanted bonds by $3u/4$, so $2\cos(\phi_1/2)\simeq1+\tfrac34\beta u$ and the node moves by $-\tfrac{\sqrt3}{2}\beta u$ in $\phi_1$. Compressing the $(7,0)$ side by $1.03\%$ thus shifts $\theta$ by $+0.19$, about $9\%$ of $2\pi/3$, and raises the gap by nearly as much.

### Does the boundary structure matter?

The argument says that it cannot let current through at energies inside the blocked window. This was tested by joining two half-lattices through three random coupling matrices that conserve $\theta$, and taking the largest transmission over a grid of $\theta$. At half the threshold energy and at $0.95$ of it, the largest value was $6\times10^{-6}$. At $1.3$ times threshold, the three interfaces gave $0.642$, $0.618$ and $0.105$.

The ideal value below threshold is zero. The calculation adds an imaginary energy $\eta=10^{-8}t$, and the Green function of a half-lattice then obeys $i(G-G^\dagger)=2\eta GG^\dagger$. On a side with only evanescent states this is small but not zero, so an exact zero is not expected. The dependence of the remainder on $\eta$ was not tested; the program only requires it to stay below $10^{-4}$.

The equal-length boundary $(7,0)|(5,3)$ is the control. Its squared lengths are both $49a^2$, and its classes agree. At half the threshold energy of the first boundary it transmits at most $0.921$, $0.145$ and $0.369$ through three random interfaces. The structure strongly changes the transmission, but an open channel is available in every case.

## Strained strips: the same mismatch, twice

Now place a strip of width $w$ between two unstrained regions. Strain changes the three hoppings unequally and moves the node. Near one valley this is described by a pseudo-vector potential $A$ along the interface, here with the units of momentum:

$$H=v[\sigma_xp_x+\sigma_y(p_y+A)].$$

The lead and strip nodes differ by $|A|$. Equation (1) gives $E_g=v|A|$ for a wide strip. A finite strip can be tunnelled through, so its transmission is needed too.

### Transmission through a finite width

Measure the transverse momentum $q$ from the lead node and define

$$\varepsilon=\frac Ev,\quad q'=q+A,\quad k^2=\varepsilon^2-q^2,\quad k'^2=\varepsilon^2-q'^2 .$$

Inside the strip $(-i\sigma_x\partial_x+\sigma_yq')\psi=\varepsilon\psi$. Multiplication by $i\sigma_x$, with $\sigma_x\sigma_y=i\sigma_z$, gives

$$\partial_x\psi=G\psi,\qquad G=i\varepsilon\sigma_x+q'\sigma_z .$$

The two matrices in $G$ anticommute, so $G^2=q'^2-\varepsilon^2=-k'^2$ and

$$e^{-Gw}=\cos(k'w)-G\,\frac{\sin(k'w)}{k'} .$$

For $\varepsilon>0$, the right- and left-moving lead spinors are

$$u_R=\begin{pmatrix}1\\(k+iq)/\varepsilon\end{pmatrix},\qquad
u_L=\begin{pmatrix}1\\(-k+iq)/\varepsilon\end{pmatrix}.$$

Let $r$ and $\tau$ be the reflection and transmission amplitudes. Continuity at both edges requires $u_R+ru_L=\tau e^{-Gw}u_R$. Multiply from the left by $u_R^\dagger\sigma_x$. This removes $r$, because $u_R^\dagger\sigma_xu_L=0$, while $u_R^\dagger\sigma_xu_R=2k/\varepsilon$. The remaining product follows from $u_R^\dagger u_R=2$, $\sigma_x\sigma_z=-i\sigma_y$ and $u_R^\dagger\sigma_yu_R=2q/\varepsilon$:

$$u_R^\dagger\sigma_xGu_R=2i\varepsilon-\frac{2iqq'}{\varepsilon}=\frac{2i}{\varepsilon}(\varepsilon^2-qq').$$

Dividing by $2k/\varepsilon$ gives

$$\frac1\tau=\cos(k'w)-i\,\frac{\varepsilon^2-qq'}{kk'}\sin(k'w).$$

For real $k'$, take the squared modulus and write $\cos^2=1-\sin^2$. The numerator that multiplies $\sin^2(k'w)/(k^2k'^2)$ is

$$(\varepsilon^2-qq')^2-(\varepsilon^2-q^2)(\varepsilon^2-q'^2)
=\varepsilon^2(q-q')^2=\varepsilon^2A^2 .$$

The transmission probability is therefore

$$T=\left[1+\frac{\varepsilon^2A^2\sin^2(k'w)}{k^2k'^2}\right]^{-1}. \tag{3}$$

When $k'=i\kappa$, the ratio $\sin(k'w)/k'$ becomes $\sinh(\kappa w)/\kappa$. The same algebra with $\cosh^2=1+\sinh^2$ gives

$$T=\left[1+\frac{\varepsilon^2A^2\sinh^2(\kappa w)}{k^2\kappa^2}\right]^{-1}.$$

Direct numerical propagation of the Dirac equation agrees with these expressions in tests of both regimes and both signs of $A$. The opposite valley has $A$ reversed. Reversing $q$ as well restores the same $T$, so both valleys have the same gap.

### How wide is wide enough?

Incident modes have $|q|\le|\varepsilon|$. If $|\varepsilon|<|A|/2$, then $|q+A|\ge|A|-|\varepsilon|>|\varepsilon|$, and every one of them decays in the strip. The slowest decay rate is

$$\kappa_{\min}=\sqrt{(|A|-|\varepsilon|)^2-\varepsilon^2}
=|A|\sqrt{1-\frac{2|\varepsilon|}{|A|}} . \tag{4}$$

It vanishes at threshold. A strip that blocks well at mid-gap can still leak near the gap edges. A useful design condition is $2\kappa_{\min}w\gg1$ at the highest energy to be blocked.

## From strain to gap

Let the interface run along $\mathbf a_1$, a zigzag direction, and apply strain $u$ normal to it. The period along the interface stays fixed, as coherence with the leads requires. Relaxation of one sublattice against the other is left out, and so is any shift of the node energy with strain; such a shift acts like the offset $U$ discussed under gating below.

One bond is normal to the interface and lengthens by the fraction $u$. Each of the other two makes an angle with the normal whose squared cosine is $1/4$, so it lengthens by $u/4$ to first order. The hoppings become

$$t_\perp\simeq t(1-\beta u),\qquad t_s\simeq t(1-\beta u/4).$$

The projected node satisfies $2t_s\cos(\theta/2)=t_\perp$. Put $\theta=2\pi/3+\delta$ and expand both sides of $2\cos(\theta/2)=t_\perp/t_s$:

$$1-\frac{\sqrt3}{2}\delta=1-\frac34\beta u
\quad\Longrightarrow\quad \delta=\frac{\sqrt3}{2}\beta u .$$

The node moves by $\delta/a=-A$. Using $v=\tfrac{\sqrt3}{2}at$,

$$|A|=\frac{\sqrt3\,\beta|u|}{2a},\qquad
E_g=v|A|=\frac34\,\beta t|u| . \tag{5}$$

The lattice constant cancels from the gap. For $u=4\%$,

$$E_g=0.75\times3\times0.1\times0.04=0.0090\ \text{hartree}=0.24\ \text{eV},$$

with $|A|=0.0208$ bohr$^{-1}$. Using the strained bond lengths and lattice bands gives $0.0084$ hartree, $6\%$ below the linear result. At $u=1\%$ the difference falls to $1.6\%$, as expected for a first-order formula.

Orientation matters. For an armchair interface with strain normal to it, the bond along the interface is unchanged and the other two remain equal. The mirror argument used for the fitting strain applies again: the node stays at $\theta=0$. The cones move apart only normal to the interface, where momentum is not conserved, and this mechanism opens no gap.

### Reading the transmission near threshold

For the $4\%$ strip in the linear model, the mean transmission per incident channel is as follows.

| $w$ (bohr) | $0.8$ of threshold | $1.2$ of threshold |
|---:|---:|---:|
| 500 | $8.9\times10^{-7}$ | $0.025$ |
| 1000 | $1.7\times10^{-11}$ | $0.019$ |
| 2000 | $3.2\times10^{-20}$ | $0.022$ |

Below threshold, equation (4) gives $\kappa_{\min}=0.0208\sqrt{0.2}=0.0093$ bohr$^{-1}$. From 500 to 1000 bohr the exponential alone falls by $e^{-9.3}\simeq9\times10^{-5}$, while the mean falls by $1.9\times10^{-5}$. The slowest-decaying mode travels parallel to the interface, where $k=0$ and $T=0$. At a small distance $s$ from it in $q$, $T$ is proportional to $s\,e^{-2\kappa w}$, with $\kappa-\kappa_{\min}$ proportional to $s$. Integration over $s$ gives an extra factor $w^{-2}$, or one quarter per doubling, which explains most of the difference.

Above threshold, transmission persists but is only about $2\%$. At $|\varepsilon|=0.6|A|$ the two momentum intervals overlap over $2|\varepsilon|-|A|=0.2|A|$, one sixth of the incident range $1.2|A|$. Equation (3) adds reflection within that sixth. A gap read from a conductance curve by a fixed cutoff can therefore exceed the channel gap.

## What to do about it

**Use the true period.** If a modulation triples the boundary period, the new phase is $3\theta$, and $\pm2\pi/3$ folds onto zero: the class mismatch is gone, and only a strain-induced shift of the nodes, if there is one, remains. If it doubles the period, $2\theta$ still distinguishes the classes, but $d$ is doubled and the gap in (2) is halved. A weak modulation may transmit little in the newly opened range, but the range is no longer forbidden. Disorder, which conserves no $\theta$, removes the strict prohibition altogether.

**Use gating to move or remove the window.** Let the node on one side, or in the strip, be raised by $U$. For equal speeds the condition for a common channel becomes

$$|E|+|E-U|\ge v\Delta k .$$

Between $0$ and $U$ the left side equals $|U|$. Outside that interval it is $2E-U$ above and $U-2E$ below. If $|U|<v\Delta k$, the blocked window is

$$\frac{U-v\Delta k}{2}<E<\frac{U+v\Delta k}{2}.$$

Its centre moves by $U/2$ and its width stays the same. If $|U|>v\Delta k$, no blocked window remains in the linear model; at equality the intervals only touch for energies between $0$ and $U$ and carry no current. This counts channels far from the interface. They transmit well only if the potential step lies at the interface and is abrupt on the scale $1/\Delta k$, which is 17 bohr for the boundary above and 48 bohr for the $4\%$ strip. Across the smoother ramp of a real gate most of these modes are evanescent over part of the way, and the mean transmission falls steeply with ramp length. The offset is also large: $0.71$ eV on one side alone corresponds to $\Delta k^2/\pi\simeq4\times10^{13}$ carriers per cm$^2$ with spin included, beyond the breakdown limit of an ordinary SiO$_2$ gate, while opposite doping of the two sides needs a quarter of that on each.

For a strip with $U=0.4v|A|$, the predicted edges are $-0.3$ and $0.7$ in units of $v|A|$. For an abrupt strip of width $60/|A|$, the largest transmission is below $10^{-15}$ at $-0.25$ and $0.65$. At $-0.35$ and $0.75$ a grid of 301 values of $q$ reaches $0.94$; the true maximum is $1$, at the resonances $\sin(k'w)=0$ that lie in the open range.

**Choose the geometry for the purpose.** To block current, use unlike projection classes with a short period and a small fitting strain, or strain normal to a zigzag interface over a width set by (4). To keep channels open, use equal-length periods, or orient a strained region so that its nodes move normal to the interface. In either case, compare the projected nodes before modelling the atoms at the boundary: that comparison decides whether a gap can exist, while the atomic model gives the transmission of the open channels.

## Computed results

```
lattice constant a = 5.0 bohr
hopping t = 0.10 hartree; beta = 3.0
Dirac speed v = 0.43301 atomic units
GRAIN BOUNDARY (7,0)|(4,4)
period d = 35.0 bohr
unstrained (4,4) length = 34.6410 bohr
fitting strain = 1.036 percent
node mismatch 2pi/(3d) = 0.059840 1/bohr
gap, equal speeds = 0.025911 hartree
gap, equal speeds = 0.7051 eV
gap, linear with two slopes = 0.026045 hartree
gap, lattice edges = 0.025707 hartree
edge crossing at theta = 1.0311 rad
gap, lattice with strained hops = 0.025317 hartree
lattice/linear gap (7,0)|(4,4) = 0.98703
lattice/linear gap (26,0)|(15,15) = 1.00276
Largest transmission over theta; 3 random interfaces
E/(half gap) = 0.50, energy = 0.006427 hartree
  (7,0)|(4,4): 1.34e-07 1.44e-06 1.44e-07
  (7,0)|(5,3): 9.21e-01 1.45e-01 3.69e-01
E/(half gap) = 0.95, energy = 0.012211 hartree
  (7,0)|(4,4): 1.28e-06 5.91e-06 1.58e-07
  (7,0)|(5,3): 9.76e-01 1.78e-01 5.10e-01
E/(half gap) = 1.30, energy = 0.016710 hartree
  (7,0)|(4,4): 6.42e-01 6.18e-01 1.05e-01
  (7,0)|(5,3): 9.81e-01 8.07e-01 5.28e-01
STRAINED STRIP, zigzag interface
strain u = 4 percent
  linear A = 0.020785 1/bohr
  lattice node shift = 0.019516 1/bohr
  linear gap v|A| = 0.009000 hartree
  lattice gap = 0.008436 hartree
strain u = 1 percent
  linear A = 0.005196 1/bohr
  lattice node shift = 0.005113 1/bohr
  linear gap v|A| = 0.002250 hartree
  lattice gap = 0.002214 hartree
4 percent linear gap = 0.2449 eV
armchair interface, edge at theta=0: 4.6e-07 hartree
Mean transmission per channel, 4 percent, linear model
E/(half gap) = 0.8
  w = 500 bohr: 8.886e-07
  w = 1000 bohr: 1.697e-11
  w = 2000 bohr: 3.217e-20
E/(half gap) = 1.2
  w = 500 bohr: 2.496e-02
  w = 1000 bohr: 1.874e-02
  w = 2000 bohr: 2.162e-02
Offset U = 0.4 v|A|, w = 60/|A|: largest transmission
  E/(v|A|) = -0.35: 9.40e-01
  E/(v|A|) = -0.25: 1.15e-22
  E/(v|A|) = 0.65: 7.84e-16
  E/(v|A|) = 0.75: 9.40e-01
```
